Flat-plane errors of DFT+U: limits and scaling for Li 2s

1. Model and dimensions

Let a, b ∈ [0, 1] be the up- and down-spin occupations of one orbital, with N = a + b. In atomic units, freeze its density as ρ = ζ³(2 − ζr)²exp(−ζr)/(32π), with an assumed effective charge ζ = 1.3 for lithium. Kinetic energy and a fixed core potential contribute h per electron. Adding the shell's Hartree energy and local spin-density exchange gives

E = hN + (F/2)N² − X(a^(4/3) + b^(4/3)),
F = ∬ρ(r)ρ(r′)/|r − r′| d³r d³r′,
X = (3/2)(3/(4π))^(1/3) ∫ρ^(4/3) d³r.

Predict: does ζ change the balance between F and X?

Both integrals are inverse lengths, and the orbital has one length, 1/ζ. Integration gives F = 77ζ/512 and X = 0.0686ζ, so their ratio has no crossover in ζ. The model values are F = 5.32 eV and X = 2.43 eV.

2. Two errors

The flat-plane condition requires the energy to be linear on each triangle, N ≤ 1 and N ≥ 1. Subtracting the planes through the model's corner energies (Li⁺, Li, Li⁻) leaves

Δ = Σ[X(n − n^(4/3)) − (F/2)n(1 − n)] + Fp.

Sums run over n = a, b; p = ab for N ≤ 1 and p = (1 − a)(1 − b) for N ≥ 1.

Match Δ at the midpoints to −(K/2)a(1 − a) on the charge edge b = 0, and to Ax(1 − x) on the spin line a = x, b = 1 − x. The static-correlation coefficient and fractional-charge curvature are

A = 4X(1 − 2^(−1/3)) = 2.00 eV,
K = F − A = 3.32 eV.

3. Small and large U

Dudarev's correction is (U/2)Σn(1 − n).

Predict: can one U remove both errors?

On the spin line it adds Ux(1 − x), so the charge and spin midpoint errors become

Δc = (U − K)/8, Δs = (A + U)/4.

Since Δs − 2Δc = F/4 for every U, they cannot both vanish.

For U ≪ A, Δs approaches A/4 with relative correction U/A. For U ≫ A, it approaches U/4 with relative correction A/U. The crossover is U = A. Choosing U = K removes Δc = −0.415 eV but raises Δs from 0.501 to 1.33 eV.

4. The jmDFT coefficients

The jmDFT correction is (U/2)Σn(1 − n) + J′p.

Predict: which J′ flattens the spin line?

There p = x(1 − x), so the parabolic error becomes (A + U + J′)x(1 − x). On the charge edge p = 0. Cancelling both parabolas requires

U = K, J′ = −(U + A) = −F = −5.32 eV.

Across N = 1, ∂p/∂a jumps from b to b − 1. The energy slope therefore jumps by −J′ = F, the model's gap E(1,1) + E(0,0) − 2E(1,0). The smooth Dudarev term supplies no jump.

5. Nearly empty and nearly full

Predict: does one curvature describe the whole charge edge?

The uncorrected curvature is F − (4/9)X a^(−2/3). Exchange makes the edge concave below a* = (4X/(9F))^(3/2) = 0.0913; above this ζ-independent crossover it is convex.

After jmDFT the residual is Σw(n), with

w(n) = X(n − n^(4/3)) − (A/2)n(1 − n).

Its limits are

n → 0: w = (X − A/2)n − Xn^(4/3) + O(n²),
δ = 1 − n → 0: w = (X/3 − A/2)δ + (A/2 − 2X/9)δ² + O(δ³).

Because w vanishes at 0, ½ and 1 and w″ is monotonic, w has two extrema. The larger in magnitude lies at n = 0.154, bounding the model's residual over the whole occupation square by 2w = 0.0859 eV, proportional to ζ.